# Saturation Voltage of a Thin-Film Transistor with Velocity Saturation: a numerical check

```python
"""Saturation voltage of a thin-film transistor with velocity saturation.

Result under test: for drift velocity mu*E/(1+E/Ec), the gradual-channel
current is largest at Vsat = Ec*L*(sqrt(1+2*Vo/(Ec*L))-1).
Vo: gate overdrive (V); L: channel length (nm); Ec: critical field (V/nm);
mu: low-field mobility; C: gate capacitance per area; V: channel potential.
The reduced current j = I/(W*C*mu) = (Vo-V)*E/(1+E/Ec) is in V^2/nm.
Material parameters are rough typical values for amorphous InGaZnO / HfO2.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk

# Inputs
mobility = 10e-4            # m^2/(V s)
limit_speed = 3e4           # m/s
length = 50.0               # nm
overdrive = 1.0             # V
t_ox, t_film = 10.0, 10.0   # nm
kappa_ox, kappa_film = 18.0, 12.0
mass_ratio = 0.34
temperature = 300.0         # K
contact_res = 500e-6        # ohm m, for each contact
gamma = 0.2                 # exponent of density-dependent mobility
activation = 0.02           # eV, mobility activation energy
t_under, k_under = 100.0, 1.4   # nm and W/(m K), silicon dioxide below
barrier, tunnel_mass = 2.0, 0.2  # eV and electron masses
breakdown = 4.0             # MV/cm, rough value for the gate insulator

critical = limit_speed / mobility * 1e-9   # V/nm
cap = kappa_ox * sc.epsilon_0 / (t_ox * 1e-9)


def saturation_voltage(vo, chan, ec=critical):
    return ec * chan * (math.sqrt(1 + 2 * vo / (ec * chan)) - 1)


def reduced_current(vd, vo, chan, ec=critical):
    return (vo * vd - vd**2 / 2) / (chan + vd / ec)


def local_field(j, y):
    """Invert the velocity law numerically; y is the local Vo-V."""
    def mismatch(s):
        field = critical * math.exp(s)
        return y * field / (1 + field / critical) - j
    return critical * math.exp(brentq(mismatch, -35, 30))


def spanned_length(j, v_end):
    return quad(lambda v: 1 / local_field(j, overdrive - v), 0, v_end)[0]


# Current from the local law, without the integrated formula
vsat = saturation_voltage(overdrive, length)
for vd in (0.2, 0.4, 0.7):
    top = (overdrive - vd) * critical * (1 - 1e-9)
    j_num = brentq(lambda j: spanned_length(j, vd) - length, 1e-6, top)
    assert abs(j_num / reduced_current(vd, overdrive, length) - 1) < 1e-6

# Saturation as the largest current able to span the channel
for chan in (20.0, 50.0, 1000.0):
    full = overdrive * critical
    j_num = brentq(lambda j: spanned_length(j, overdrive - j / critical)
                   - chan, 1e-6 * full, (1 - 1e-6) * full)
    v_num = overdrive - j_num / critical
    v_formula = saturation_voltage(overdrive, chan)
    assert abs(v_num - v_formula) < 1e-6
    assert abs(j_num / (v_formula**2 / (2 * chan)) - 1) < 1e-5
    peak = minimize_scalar(lambda v: -reduced_current(v, overdrive, chan)
                           / full, bounds=(0, overdrive), method="bounded",
                           options={"xatol": 1e-10})
    # a flat maximum fixes its position only to about sqrt(machine epsilon)
    assert abs(peak.x - v_formula) < 1e-5
    if chan == length:
        vsat_numeric = v_num

# Drain velocity demanded by the formula, in units of the limiting speed
demand = {}
for factor in (0.9, 1.1):
    vd = factor * vsat
    demand[factor] = (reduced_current(vd, overdrive, length)
                      / (overdrive - vd) / critical)
assert demand[0.9] < 1 < demand[1.1]

# Potential profile at saturation
j_sat = critical * (overdrive - vsat)


def profile(x):
    return vsat * (1 - np.sqrt(1 - x / length))


points = np.linspace(0, 0.95 * length, 20)
path = solve_ivp(lambda x, v: [local_field(j_sat, overdrive - v[0])],
                 (0, points[-1]), [0.0], t_eval=points,
                 max_step=length / 200, rtol=1e-9, atol=1e-11)
assert path.success
assert np.max(np.abs(path.y[0] - profile(points))) < 1e-6


def profile_field(x):
    return vsat / (2 * length * math.sqrt(1 - x / length))


def field_slope(x):
    return vsat / (4 * length**2) * (1 - x / length)**-1.5


for x in (10.0, 40.0):
    step = 1e-3
    first = (profile(x + step) - profile(x - step)) / (2 * step)
    assert abs(first / profile_field(x) - 1) < 1e-6
    second = (profile_field(x + step) - profile_field(x - step)) / (2 * step)
    assert abs(second / field_slope(x) - 1) < 1e-6

# Long-channel and short-channel limits
scale = critical * 1e5
rest = saturation_voltage(overdrive, 1e5) - overdrive + overdrive**2 / (2 * scale)
assert abs(rest * scale**2 / overdrive**3 - 0.5) < 2e-3
tiny = 1e-6
v_tiny = saturation_voltage(overdrive, tiny)
assert abs(v_tiny / math.sqrt(2 * critical * tiny * overdrive) - 1) < 1e-3
assert abs((overdrive - v_tiny) / overdrive - 1) < 1e-3

# Current per width: A/m equals microampere per micrometre
i_sat = cap * limit_speed * (overdrive - vsat)
a0 = sc.physical_constants["Bohr radius"][0]
au_v = sc.physical_constants["atomic unit of electric potential"][0]
au_speed = sc.physical_constants["atomic unit of velocity"][0]
au_i = sc.physical_constants["atomic unit of current"][0]
cap_au = kappa_ox / (4 * math.pi * t_ox * 1e-9 / a0)
i_au = cap_au * limit_speed / au_speed * (overdrive - vsat) / au_v
assert abs(i_au * au_i / a0 / i_sat - 1) < 1e-7


def current(vd):
    return cap * mobility * reduced_current(vd, overdrive, length) * 1e9


assert abs(current(vsat) / i_sat - 1) < 1e-10
square_law = cap * mobility * overdrive**2 / (2 * length * 1e-9)

# Neglected lateral electrostatics
lam = math.sqrt(kappa_film * t_film * t_ox / kappa_ox)


def lateral_ratio(distance):
    x = length - distance
    return lam**2 * field_slope(x) / (overdrive - profile(x))


bad_zone = brentq(lambda d: lateral_ratio(d) - 0.1, 0.01, length)
mid_lift = vsat / (2 * math.cosh(length / (2 * lam)))
n_grid = 401
h = length / (n_grid - 1)
matrix = np.zeros((n_grid, n_grid))
source = np.zeros(n_grid)
matrix[0, 0] = matrix[-1, -1] = 1
source[-1] = vsat
for k in range(1, n_grid - 1):
    matrix[k, k - 1:k + 2] = [1, -2 - (h / lam)**2, 1]
assert abs(np.linalg.solve(matrix, source)[n_grid // 2] / mid_lift - 1) < 1e-3

# Diffusion relative to drift, one isotropic parabolic subband
kt = sc.k * temperature / sc.e
dos = mass_ratio * sc.m_e / (math.pi * sc.hbar**2) * sc.e  # 1/(eV m^2)
density = cap * overdrive / sc.e


def filling(mu_chem):
    """Sheet density divided by the constant density of states, in eV."""
    return quad(lambda en: 1 / (1 + math.exp((en - mu_chem) / kt)),
                0, mu_chem + 35 * kt, epsabs=1e-12, limit=200)[0]


slope = (filling(0.0501) - filling(0.0499)) / 2e-4
assert abs(slope - (1 - math.exp(-filling(0.05) / kt))) < 1e-4


def diffusion_ratio(y):
    sheet = cap * y / sc.e
    return cap / (sc.e * dos * (1 - math.exp(-sheet / (dos * kt))))


fermi = density / dos
tau = mobility * mass_ratio * sc.m_e / sc.e
free_path = tau * math.sqrt(2 * fermi * sc.e / (mass_ratio * sc.m_e)) * 1e9

# Contact resistance, solved self-consistently


def contact_mismatch(i):
    inner = overdrive - i * contact_res
    return i - cap * limit_speed * (inner - saturation_voltage(inner, length))


i_contact = brentq(contact_mismatch, 0, i_sat)
v_contact = (saturation_voltage(overdrive - i_contact * contact_res, length)
             + 2 * i_contact * contact_res)

# Mobility proportional to (Vo-V)^gamma, at fixed critical field


def density_current(vd):
    area = quad(lambda v: (overdrive - v)**(1 + gamma)
                / overdrive**gamma, 0, vd)[0]
    return area / (1 + vd / (critical * length))


v_density = minimize_scalar(lambda v: -density_current(v),
                            bounds=(0, overdrive), method="bounded",
                            options={"xatol": 1e-9}).x

# Heating: uniform strip source above an oxide layer with a cold lower face


def spreading(width, depth):
    def integrand(k):
        return np.sinc(k * width / (2 * math.pi))**2 * math.tanh(k * depth) / k
    return quad(integrand, 0, 400 / width, limit=1000)[0] / math.pi


shape = spreading(length, t_under)
modulus = math.tanh(math.pi * length / (4 * t_under))**2
isothermal = ellipk(1 - modulus) / (2 * ellipk(modulus))
assert isothermal < shape < 1.08 * isothermal
assert abs(spreading(100.0, 1.0) * 100 - 1) < 0.01
power = i_sat * vsat
heating = power * shape / k_under
mob_factor = math.exp(activation * sc.e / sc.k
                      * (1 / temperature - 1 / (temperature + heating)))
v_hot = saturation_voltage(overdrive, length, critical / mob_factor)

# Gate insulator
ox_field = overdrive / t_ox * 10   # MV/cm
wave = math.sqrt(2 * tunnel_mass * sc.m_e * sc.e) / sc.hbar * 1e-9
exponent = 2 * wave * quad(lambda x: math.sqrt(
    max(barrier - overdrive * x / t_ox, 0)), 0, t_ox)[0]

print(f"Mobility: {mobility * 1e4:.1f} cm2/Vs")
print(f"Limiting speed: {limit_speed * 100:.2e} cm/s")
print(f"Channel length: {length:.0f} nm")
print(f"Channel length converted: {length * 10:.0f} angstrom")
print(f"Overdrive: {overdrive:.2f} V")
print(f"Gate insulator and film thickness: {t_ox:.0f}, {t_film:.0f} nm")
print(f"Relative permittivity, insulator and film: {kappa_ox:.0f}, {kappa_film:.0f}")
print(f"Gate capacitance: {cap * 100:.3f} uF/cm2")
print(f"Critical field Ec: {critical * 10:.3f} MV/cm")
print(f"Critical force e*Ec: {critical / 10:.4f} eV/angstrom")
print(f"Ec*L: {critical * length:.3f} V")
print(f"Vsat, formula: {vsat:.4f} V")
print(f"Vsat, from largest spanning current: {vsat_numeric:.4f} V")
print(f"Electron energy drop e*Vsat: {vsat:.4f} eV")
print(f"Vo - Vsat: {overdrive - vsat:.4f} V")
print(f"Saturation current per width: {i_sat:.2f} uA/um")
print(f"Square-law current without velocity limit: {square_law:.2f} uA/um")
print(f"Current at 0.4 V: {current(0.4):.2f} uA/um")
print(f"Formula current at Vd = Vo (discarded): {current(overdrive):.2f} uA/um")
for factor in (0.9, 1.1):
    print(f"Demanded drain speed at {factor} Vsat: {demand[factor]:.3f} limit")
for chan in (20.0, 50.0, 200.0, 1000.0, 10000.0):
    v = saturation_voltage(overdrive, chan)
    print(f"L = {chan:.0f} nm: Vsat = {v:.4f} V, "
          f"I/W = {cap * limit_speed * (overdrive - v):.3f} uA/um")
print(f"Source field at saturation: {profile_field(0) * 10:.4f} MV/cm")
print(f"Electrostatic length: {lam:.2f} nm")
print(f"Field one such length from drain: {profile_field(length - lam) * 10:.3f} MV/cm")
print(f"Lateral/gate charge ratio at source: {lateral_ratio(length):.4f}")
print(f"Drain zone with ratio above 0.1: {bad_zone:.2f} nm")
print(f"Off-state mid-channel lift by drain, one-dimensional model (films too thick for it): {mid_lift:.4f} V")
print(f"Temperature: {temperature:.0f} K; thermal energy: {kt:.4f} eV")
print(f"Effective mass: {mass_ratio:.2f} electron masses")
print(f"Source sheet density: {density * 1e-4:.2e} cm^-2")
print(f"Density / density of states: {fermi:.4f} eV")
print(f"Diffusion/drift at source, single-subband model: {diffusion_ratio(overdrive):.3f}")
print(f"Diffusion/drift at drain, single-subband model: {diffusion_ratio(overdrive - vsat):.3f}")
print(f"Mean free path estimate: {free_path:.2f} nm")
print(f"Resistance of each contact: {contact_res * 1e6:.0f} ohm um")
print(f"With contacts: Vsat = {v_contact:.4f} V, I/W = {i_contact:.2f} uA/um")
print(f"Density-dependent mobility exponent: {gamma:.2f}")
print(f"Vsat with density-dependent mobility at fixed Ec: {v_density:.4f} V")
print(f"Oxide below: {t_under:.0f} nm, {k_under:.1f} W/(m K)")
print(f"Power per width: {power * 1e-3:.4f} mW/um")
print(f"Steady temperature rise, channel mean for uniform heating: {heating:.1f} K")
print(f"Mobility activation energy: {activation:.3f} eV")
print(f"Hot mobility factor: {mob_factor:.3f}; hot Vsat: {v_hot:.4f} V")
print(f"Gate insulator field: {ox_field:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Tunnel barrier: {barrier:.1f} eV; mass: {tunnel_mass:.2f} electron masses")
print(f"Tunnelling exponent: {exponent:.1f} (probability exp(-exponent))")
print("success")
```

Printed output:

```
Mobility: 10.0 cm2/Vs
Limiting speed: 3.00e+06 cm/s
Channel length: 50 nm
Channel length converted: 500 angstrom
Overdrive: 1.00 V
Gate insulator and film thickness: 10, 10 nm
Relative permittivity, insulator and film: 18, 12
Gate capacitance: 1.594 uF/cm2
Critical field Ec: 0.300 MV/cm
Critical force e*Ec: 0.0030 eV/angstrom
Ec*L: 1.500 V
Vsat, formula: 0.7913 V
Vsat, from largest spanning current: 0.7913 V
Electron energy drop e*Vsat: 0.7913 eV
Vo - Vsat: 0.2087 V
Saturation current per width: 99.79 uA/um
Square-law current without velocity limit: 159.38 uA/um
Current at 0.4 V: 80.53 uA/um
Formula current at Vd = Vo (discarded): 95.63 uA/um
Demanded drain speed at 0.9 Vsat: 0.720 limit
Demanded drain speed at 1.1 Vsat: 1.600 limit
L = 20 nm: Vsat = 0.6490 V, I/W = 167.822 uA/um
L = 50 nm: Vsat = 0.7913 V, I/W = 99.791 uA/um
L = 200 nm: Vsat = 0.9282 V, I/W = 34.328 uA/um
L = 1000 nm: Vsat = 0.9839 V, I/W = 7.714 uA/um
L = 10000 nm: Vsat = 0.9983 V, I/W = 0.794 uA/um
Source field at saturation: 0.0791 MV/cm
Electrostatic length: 8.16 nm
Field one such length from drain: 0.196 MV/cm
Lateral/gate charge ratio at source: 0.0053
Drain zone with ratio above 0.1: 10.26 nm
Off-state mid-channel lift by drain, one-dimensional model (films too thick for it): 0.0370 V
Temperature: 300 K; thermal energy: 0.0259 eV
Effective mass: 0.34 electron masses
Source sheet density: 9.95e+12 cm^-2
Density / density of states: 0.0700 eV
Diffusion/drift at source, single-subband model: 0.075
Diffusion/drift at drain, single-subband model: 0.162
Mean free path estimate: 0.52 nm
Resistance of each contact: 500 ohm um
With contacts: Vsat = 0.8532 V, I/W = 92.27 uA/um
Density-dependent mobility exponent: 0.20
Vsat with density-dependent mobility at fixed Ec: 0.7467 V
Oxide below: 100 nm, 1.4 W/(m K)
Power per width: 0.0790 mW/um
Steady temperature rise, channel mean for uniform heating: 43.9 K
Mobility activation energy: 0.020 eV
Hot mobility factor: 1.104; hot Vsat: 0.7776 V
Gate insulator field: 1.00 MV/cm
Rough breakdown field: 4.0 MV/cm
Tunnel barrier: 2.0 eV; mass: 0.20 electron masses
Tunnelling exponent: 55.9 (probability exp(-exponent))
success
```
